Cubic lattice derivatives from first-order orbitals in a polar insulator

In a model crystal of alternating cation and anion planes, let the planes be displaced by a small amplitude λ, and let the total energy be evaluated with approximate electronic orbitals. If the orbitals are those of the undisplaced crystal, halving λ reduces the energy error by a factor of 4.00. If they are corrected to first order in λ, halving λ reduces it by 16.0. These corrected orbitals are still wrong at order λ², yet their energy is right through order λ³. A cubic lattice derivative, which describes the interaction of three phonons, can therefore be found without second-order orbitals.

The reason is that the energy is stationary in the occupied orbitals. Consider a crystal with an energy gap, a local ionic potential v, and a basis that does not move with the ions. Let P be the projector on the occupied orbitals ψ_i. Every trace and orbital sum below includes an average over crystal momentum k, and the factors of 2 count spin. In Hartree atomic units,

E[P;λ] = 2 Tr[(T + v(λ))P] + E_Hx[n] + E_ion(λ), n(x) = 2P(x,x).

Here T is the kinetic energy, E_Hx the Hartree and local exchange energy, and E_ion the direct interaction between ions. The Kohn–Sham Hamiltonian is H = T + v + v_Hx, where v_Hx = δE_Hx/δn. At the minimum H does not connect occupied with empty states.

Superscripts a, b, c denote derivatives with respect to the amplitudes of three displacement patterns. Since the energy is stationary in P, its first derivative contains no orbital derivative. Differentiating it once more gives the harmonic formula:

E^a = E_ion^a + ∫v^a n,
E^ab = E_ion^ab + ∫v^ab n + ∫v^a n^b.

A further direct differentiation would produce ∫v^a n^bc, and n^bc contains second-order orbitals. To remove them, one must use the stationarity again.

The first-order orbitals come from two identities. Differentiating P² = P gives P^a P + P P^a = P^a. Multiplication by P on both sides gives 2PP^aP = PP^aP, so the occupied–occupied block vanishes. With P_c = 1 − P, the same argument removes the empty–empty block. Define X_i^a = P_c P^a ψ_i. Then

P^a = Σ_i (|X_i^a⟩⟨ψ_i| + |ψ_i⟩⟨X_i^a|),
n^a = 4 Re Σ_i ψ_i* X_i^a.

Next differentiate HP − PH = 0, act on ψ_i and project with P_c. The term P_cPH^a vanishes, and Hψ_i = ε_iψ_i, which leaves the Sternheimer equation

(H − ε_i)X_i^a = −P_c H^a ψ_i,
H^a = v^a + ∫K n^a.

K is the second density derivative of E_Hx. Since n^a depends on X^a, the equations are solved self-consistently. The gap keeps H − ε_i invertible on the empty space. In a metal the occupations also respond, and this form does not suffice.

Take first a single path λ, with primes for derivatives along it. A matrix C whose columns span the relaxed occupied space can be written

C = ψ + λX₁ + λ²X₂ + λ³X₃ + …,

where all X_j lie in the empty space of the undisplaced crystal and X₁ is the X just found. A change of basis among occupied orbitals does not alter P, so nothing is lost by omitting occupied components. Because ψ†X_j = 0, the overlap is C†C = 1 + λ²X₁†X₁ + λ³(X₁†X₂ + X₂†X₁) + …. Inserting its inverse in P = C(C†C)⁻¹C† and collecting powers gives

P₁ = X₁ψ† + ψX₁†,
P₂ = X₁X₁† − ψSψ† + X₂ψ† + ψX₂†, S = X₁†X₁,
P₃ = X₁X₂† + X₂X₁† − ψ(X₁†X₂ + X₂†X₁)ψ† − X₁Sψ† − ψSX₁† + X₃ψ† + ψX₃†.

Write n_j for the density belonging to P_j, and expand v = v₀ + λv′ + λ²v″/2 + λ³v‴/6. The coefficient of λ³ in the energy is

E₃ = E_ion‴/6 + ∫(v‴n/6 + v″n₁/2) + ∫(v′ + Kn₁)n₂ + 2Tr(HP₃) + (1/6)∫K₃n₁³.

The product Kn₁n₂ has coefficient one, because the quadratic term ½Kδn² contains it twice. K₃ is the third density derivative of the exchange energy; the Hartree energy is quadratic and has none. The term with P₃ collects kinetic energy, ionic potential and v_Hx. The term with n₂ equals 2Tr(H′P₂).

Now collect everything that contains X₂. From P₂ comes 4ReΣ⟨X₂,i|H′|ψ_i⟩. From P₃ comes 4ReΣ⟨X₂,i|H − ε_i|X₁,i⟩, where ε_i arises from the normalization term. Their sum is

4 Re Σ_i ⟨X₂,i| (H − ε_i)X₁,i + H′ψ_i⟩ = 0,

because the Sternheimer equation makes the empty-space part of the right-hand vector zero and X₂ lies in that space. The terms with X₃, and those with X₁S, contain only matrix elements of H between occupied and empty states, so they vanish too. The second-order orbitals exist, but they cancel from the third-order energy. The same calculation shows that X₁ must be self-consistent: with another X₁ the bracket would not vanish.

What remains of P₂ is X₁X₁† − ψSψ†. Multiplication of E₃ by 3! = 6 gives

E‴ = E_ion‴ + ∫v‴n + 3∫v″n₁ + ∫K₃n₁³ + 12[Σ_i⟨X_i|H′|X_i⟩ − Σ_ij⟨X_i|X_j⟩⟨ψ_j|H′|ψ_i⟩].

For three patterns, set X = λ_aX^a + λ_bX^b + λ_cX^c and take the coefficient of λ_aλ_bλ_c in E‴/6, the cubic term of the energy. The factor 12 becomes 2 times a sum over the six permutations:

E^abc = E_ion^abc + ∫v^abc n + ∫(v^ab n^c + v^ac n^b + v^bc n^a) + ∫K₃n^a n^b n^c
 + 2 Σ_perm Re[Σ_i⟨X_i^a|H^b|X_i^c⟩ − Σ_ij⟨X_i^a|X_j^c⟩⟨ψ_j|H^b|ψ_i⟩].

The general rule follows from the same stationarity. If the orbitals are correct through order n, their error is of order λ^(n+1). The energy error is quadratic in it, hence of order λ^(2n+2), and energy derivatives through order 2n+1 are correct. The factors 4 and 16 at the start are the cases n = 0 and n = 1. They were found with amplitudes of 0.0106 and 0.0053 Å multiplying the pattern (0.7, −0.4, 0.3, 0.9) on four successive planes, after the trial orbitals had been made orthonormal.

The formula has conditions besides the gap. Atom-centred basis functions move with the ions and add derivatives of their overlaps. Nonlocal ionic potentials require traces in place of the integrals ∫vn. Local exchange gives K₃ ∝ n^(−5/3), which is singular where the density vanishes. In the example the lowest density is 0.29 of the mean.

In that example a cation plane and an anion plane alternate with a repeat distance of 2.4 Å and an area per ion of 7.7 Å². The planes stay rigid and move along their normal. Each repeat holds two electrons in one-dimensional orbitals, and each ion has a core charge +1 with Gaussian width 0.3 Å. A short-range Gaussian potential of width 0.4 Å, with integrated strength +5 eV Å on cations and −14 eV Å on anions, draws the electrons to the anions. Adjacent planes at distance d repel with energy B exp[−(d − d₀)/ρ], where B = 0.6 eV, d₀ = 1.2 Å and ρ = 0.3 Å. The masses are 24 and 16 u. The Kohn–Sham gap at the zone boundary is 8.9 eV.

Two repeats contain four planes: cation, anion, cation, anion. Consider the patterns

o = (0.4, −0.6, 0.4, −0.6),
c = (1, 0, −1, 0),
a = (0, 1, 0, −1).

The first is the zone-centre optical vibration with unit relative displacement and fixed centre of mass. The others are zone-boundary vibrations of the cations and of the anions. Translation by one repeat reverses c and a but leaves o unchanged, so the product oca is allowed. Inversion about a cation reverses the amplitudes of o and c but not that of a, which again allows the product. The same inversion forbids a cubic term in o alone.

The periodic Coulomb sums omit zero wavevector, which sets the macroscopic electric field to zero. Under this condition the contributions to E^oca, in eV/Å³, are

ion–ion energy and repulsion: −78.10
explicit electron–ion derivatives: −46.02
first-order orbital matrix elements: +11.38
orbital overlap correction: −20.00
third exchange derivative: −0.04
total: −132.78.

The repulsive part can be followed by hand. Its third derivative with respect to distance is −B/ρ³ = −0.6/0.027 = −22.2 eV/Å³. Around the periodic four-plane cell, the changes in the four distances are (−1, 1, −1, 1) for o, (−1, −1, 1, 1) for c and (1, −1, −1, 1) for a. Their product is +1 on every bond, so the repulsion contributes 4 × (−22.2) = −88.9 eV/Å³. The electrostatic energy of the ion cores must then contribute −78.1 + 88.9 = +10.8 eV/Å³. Two thirds of the total thus comes from the chosen repulsion, and the result is correspondingly sensitive to ρ.

No ion moves in both c and a, so v^ca and v^oca vanish. The explicit electronic part is therefore ∫(v^oc n^a + v^oa n^c), in which first-order densities already appear. Omitting the overlap correction would change the total by 15 percent. The direct K₃ term is tiny here, but exchange also acts through H and K. Strengthening exchange by 10 percent at fixed geometry changes the cubic derivative by 0.5 percent.

An independent value comes from relaxed total energies alone. With f_j the energy at displacement jh, the third derivative along a path is approximated by

f‴ ≈ [−f₃ + 8f₂ − 13f₁ + 13f₋₁ − 8f₋₂ + f₋₃]/(8h³).

Along o + c + a it contains +6E^oca, and along o + c − a it contains −6E^oca. The other cubic terms vanish by the translation and inversion symmetries. The difference of the two, divided by 12, gives −132.7808 eV/Å³ for h = 0.0106 Å, against −132.7817 from the formula. Most of this difference is the finite step. The stencil's leading error is −(7/120)h⁴ times the seventh derivative. Along o + c + a the distances change by −1, −1, −1 and 3, whose seventh powers sum to 2184, so the repulsion has seventh derivative −2184B/ρ⁷ = −6.0 × 10⁶ eV/Å⁷. The resulting error is +0.0044 eV/Å³ along the path, or +0.0007 in E^oca, out of the observed 0.0009.

Moving all planes together cannot change the energy. Accordingly, the cubic derivative for one cation, its neighbouring anion and a uniform displacement must vanish; the formula gives −8 × 10⁻¹⁰ eV/Å³. The ion–ion energy depends only on relative positions and satisfies this rule by itself, so the electronic terms must cancel among themselves.

For phonons of general wavevectors, X at momentum k + q replaces X at k, and the three wavevectors must add to zero or a reciprocal vector. A polar crystal needs further care when an optical wavevector tends to zero. A longitudinal wave then carries a macroscopic field 𝓔, which the periodic calculation has excluded. Let p be the change in the dipole of a cell of volume Ω, measured from the undisplaced crystal, and α the cell's electronic polarizability. The dipole itself depends on how the cell is chosen; its change under a small displacement does not, and this change produces the field of the wave. With no free charge the displacement field of the wave vanishes, and the energy is the stationary value with respect to 𝓔 of

U = E − p𝓔 − ½α𝓔² − Ω𝓔²/(8π).

Put ε = 1 + 4πα/Ω. Stationarity gives 𝓔 = −4πp/(Ωε), and insertion gives U = E + 2πp²/(Ωε). By definition p = 0 in the undisplaced crystal. Translation by one repeat also makes p^c = p^a = 0. In the third derivative of p²/ε, every term that differentiates ε therefore contains a vanishing dipole factor. A term in 𝓔³, left out of U, could contribute only through the product of the first-order fields of o, c and a, which vanishes too. Hence

U^oo = E^oo + 4π(p^o)²/(Ωε),
U^oca = E^oca + 4πp^o p^ca/(Ωε).

The dipoles also follow from first-order orbitals. Let Y_i = P_c xψ_i. Since [H,x] = −∂/∂x for a local potential, Y_i solves (H − ε_i)Y_i = −P_c∂ψ_i/∂x, which avoids the ill-defined position operator in a periodic crystal. For unit core charges s and electron charge −1,

p^a = Σ_s a_s − 4 Re Σ_i⟨Y_i|X_i^a⟩,

where a_s is the displacement of core s in any pattern a. Replacing H^aψ_i by the field perturbation xψ_i plus its self-consistent response gives X^𝓔, and α = −4ReΣ⟨Y_i|X_i^𝓔⟩. The mixed derivative p^ca was obtained by differencing p^c between crystals with the anions displaced by ±0.0106 Å along a.

For two repeats, Ω = 2 × 2.4 × 7.7 = 36.96 Å³. The results are ε = 2.24, p^o = 2 × 0.9535 = 1.907 e and p^ca = 1.662 e/Å. With the Coulomb factor 14.40 eV Å for two unit charges,

U^oo − E^oo = 4π × 14.40 × 1.907²/(36.96 × 2.2435) = 7.94 eV/Å²,
U^oca − E^oca = 4π × 14.40 × 1.907 × 1.662/(36.96 × 2.2435) = 6.92 eV/Å³.

The field weakens the cubic derivative by 5 percent, to −125.9 eV/Å³. Both shifts were tested with explicit long waves in cells of 4, 8 and 16 repeats, where o and a were multiplied by a cosine of one full period. Weights 1/45, −20/45 and 64/45 remove the second and fourth powers of wavevector. The extrapolated shifts are 7.94 eV/Å² and 6.92 eV/Å³, in agreement with the field formulas.

The zero-field optical stiffness is 46.2 eV/Å² for two repeats, and the effective mass is twice the reduced mass, 19.2 u. The phonon energy is 100 meV without the field and 109 meV with it. The output labels these TO and LO. In a cubic crystal the zero-field optical shift at zero wavevector has the same stiffness in every direction, so motion normal to the planes without the field corresponds to the transverse optical mode. The model, however, spreads each plane into a uniform sheet and omits the in-plane structure of the Coulomb field, which acts on normal motion as well. For unit point charges in the rocksalt lattice the zero-field Coulomb stiffness per ion pair is −4π/(3Ω₀), with Ω₀ the volume per pair, whereas thin uniform sheets give −4π/Ω₀. The cation and anion boundary phonons have energies of 73 and 84 meV.

Each amplitude is its zero-point value times the sum of a phonon creation and annihilation operator. The zero-field coupling energy is then

−132.8 × 0.0329 × 0.0244 × 0.0279 eV = −2.97 meV

for the two-repeat cell. In a crystal of N repeats the derivative grows as N and each zero-point amplitude falls as N^(−1/2), so a single matrix element falls as N^(−1/2). It is not a decay rate. The two boundary phonons together need 157 meV, more than the optical phonon has, so this particular decay cannot conserve energy. A lifetime or thermal conductivity requires other wavevectors and a sum over allowed processes.

The spacing, area and masses are in the rough regime of MgO planes stacked along [111]. Real MgO has a gap near 8 eV, transverse and longitudinal optical phonons near 50 and 90 meV, an electronic permittivity near 3 and an optical dipole charge near 2 e. The model's zero-field phonon energy is therefore about twice typical, and its splitting of 8 meV is far too small. One electron pair and unit core charges are the assumptions most plainly broken. With charge 2 and permittivity 3, other quantities fixed, the harmonic field shift would rise by a factor of (2/0.95)² × 2.24/3 ≈ 3.3, to about 26 eV/Å². The cubic shift would rise by a factor of about 1.6, to 11 eV/Å³, if p^ca stayed fixed. The cubic derivative itself should not be used as a material constant of MgO.

The model includes exchange but no electron correlation. Three other omissions can be estimated within it, and all are small. At 400 K, treating the optical motion as one oscillator per repeat gives a root-mean-square relative displacement of 0.049 Å and a quartic energy of 0.3 percent of the harmonic potential energy. The squared ratio of optical phonon energy to gap, a rough scale for non-adiabatic corrections, is 1.5 × 10⁻⁴. Thermal excitation across the ideal gap is negligible, with a factor of order 10⁻⁵⁶; defects in a real film could supply carriers that this estimate excludes. The numerical output lists the remaining digits and residues.

Computed values

```
repeat distance: 2.40 angstrom
area per ion: 7.70 angstrom^2
core width, soft-potential width: 0.30, 0.40 angstrom
cation, anion potential strength: [  5. -14.] eV angstrom
pair repulsion at ideal distance: 0.60 eV
repulsion decay length: 0.30 angstrom
cation, anion mass: [24. 16.] u
Kohn-Sham gap at zone boundary: 8.907 eV
lowest / mean electron density: 0.288
optical pattern, cation and anion: [ 0.4 -0.6]
TO, boundary cation, boundary anion stiffness (two repeats): [46.215 61.707 54.177] eV/angstrom^2
TO, boundary cation, boundary anion phonon: [100.31  73.31  84.13] meV
cubic part, ion-ion and repulsion: -78.0961 eV/angstrom^3
cubic part, explicit electron-ion derivatives: -46.0194 eV/angstrom^3
cubic part, first-order orbital matrix elements: 11.3774 eV/angstrom^3
cubic part, orbital overlap correction: -20.0046 eV/angstrom^3
cubic part, third exchange derivative: -0.0390 eV/angstrom^3
total cubic derivative, formula: -132.78166 eV/angstrom^3
total cubic derivative, energies: -132.78077 eV/angstrom^3
largest third-derivative mismatch: 5.36e-03 eV/angstrom^3
largest second-derivative mismatch: 3.59e-07 eV/angstrom^2
energy error order, frozen orbitals: 1.999
energy error order, first-order orbitals: 4.000
translation residue, cubic: -8.21e-10 eV/angstrom^3
translation residue, dipole charge: 1.93e-06 e
zero-point amplitudes, TO, cation, anion: [0.0329 0.0244 0.0279] angstrom
three-phonon energy factor (two repeats): -2.9705 meV
electronic permittivity: 2.2435
optical dipole charge per repeat: 0.9535 e
second dipole derivative (two repeats): 1.6622 e/angstrom
LO phonon energy: 108.58 meV
field shift of stiffness, formula: 7.9359 eV/angstrom^2
field shift of stiffness, long waves: 7.9359 eV/angstrom^2
field shift of cubic derivative, formula: 6.9171 eV/angstrom^3
field shift of cubic derivative, long waves: 6.9166 eV/angstrom^3
LO cubic derivative: -125.8646 eV/angstrom^3
rms local TO displacement at 400 K: 0.0492 angstrom
quartic / harmonic mean energy at 400 K: 0.0034
non-adiabatic scale (LO energy/gap)^2: 1.49e-04
thermal excitation factor exp(-gap/2kT), 400 K: 7.77e-57
cubic change for 10 percent more exchange: 0.53 percent
```
